# Cancelled Ridges in the Anisotropic Kuramoto–Sivashinsky Equation: verification in Python

```python
# RESULT UNDER TEST
# h_t = nux*h_xx + nuy*h_yy + lx/2*h_x^2 + ly/2*h_y^2 - K*biharmonic(h)
# With lx*ly < 0, a ridge whose wavevector makes the angle phi with x,
# tan(phi)^2 = -lx/ly, has no quadratic term. It grows exponentially if
# nu_c = nux*cos(phi)^2 + nuy*sin(phi)^2 < 0 and k^2 < |nu_c|/K.
# h: height; nux, nuy: curvature coefficients; lx, ly: slope coefficients;
# K: smoothing coefficient. The physical example uses nm and s.
import numpy as np
import mpmath as mp
from scipy import constants, fft
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar


# ---------- Dimensionless tests of the partial differential equation ----------
nux, nuy, K_test = -1.0, -0.8, 1.0
lx, ly = 2.0, -1.0
phi_test = np.arctan(np.sqrt(-lx / ly))
k0 = 0.7
qx, qy = k0 * np.cos(phi_test), k0 * np.sin(phi_test)
n_grid = 32
index = np.fft.fftfreq(n_grid, 1 / n_grid)
mx, my = np.meshgrid(index, index, indexing="ij")
kx, ky = qx * mx, qy * my
linear = -(nux * kx**2 + nuy * ky**2) - K_test * (kx**2 + ky**2)**2
keep = (abs(mx) <= 10) & (abs(my) <= 10)
angle = 2 * np.pi * np.arange(n_grid) / n_grid
ax, ay = np.meshgrid(angle, angle, indexing="ij")


def quadratic_term(h_hat, coef_x, coef_y):
    hx = fft.ifft2(1j * kx * h_hat).real
    hy = fft.ifft2(1j * ky * h_hat).real
    return fft.fft2(0.5 * coef_x * hx**2 + 0.5 * coef_y * hy**2) * keep


def evolve(h, coef_x, coef_y, duration, dt):
    v = fft.fft2(h)
    half = np.exp(linear * dt / 2)
    full = half**2
    for _ in range(round(duration / dt)):
        r1 = quadratic_term(v, coef_x, coef_y)
        r2 = quadratic_term(half * (v + dt * r1 / 2), coef_x, coef_y)
        r3 = quadratic_term(half * v + dt * r2 / 2, coef_x, coef_y)
        r4 = quadratic_term(full * v + dt * half * r3, coef_x, coef_y)
        v = full * v + dt / 6 * (full * r1 + 2 * half * (r2 + r3) + r4)
    return v


def ridge_amplitude(h_hat):
    return 2 * abs(h_hat[1, 1]) / n_grid**2


def transverse_norm(h_hat):
    return np.sqrt(np.sum(abs(h_hat[mx != my])**2)) / n_grid**2


nu_test = (nux * ly - nuy * lx) / (ly - lx)
rate_test = -nu_test * k0**2 - K_test * k0**4
duration = 12.0
start = 2.0 * np.cos(ax + ay)
linear_amplitude = 2.0 * np.exp(rate_test * duration)
cancelled_amplitude = ridge_amplitude(evolve(start, lx, ly, duration, 0.01))
control_amplitude = ridge_amplitude(evolve(start, lx, -ly, duration, 0.01))
assert abs(cancelled_amplitude / linear_amplitude - 1) < 1e-6
assert control_amplitude < 0.3 * linear_amplitude

# Two different cancelled families must interact through their cross term.
crossed = np.cos(ax + ay) + np.cos(ax - ay)
cross_numeric = fft.ifft2(quadratic_term(fft.fft2(crossed), lx, ly)).real
cross_formula = (2 * lx * np.cos(phi_test)**2 * k0**2
                 * np.sin(ax + ay) * np.sin(ax - ay))
assert np.max(abs(cross_numeric - cross_formula)) < 1e-11


def frozen_growth(amplitude, offset, cutoff):
    j = np.arange(-cutoff, cutoff + 1)
    px, py = (j + offset) * qx, j * qy
    diagonal = -(nux * px**2 + nuy * py**2) - K_test * (px**2 + py**2)**2
    coupling = amplitude / 2 * (lx * qx * px + ly * qy * py)
    matrix = (np.diag(diagonal) + np.diag(-coupling[:-1], -1)
              + np.diag(coupling[1:], 1))
    return np.max(np.linalg.eigvals(matrix).real)


# Ground level of the quartic oscillator, from finite differences.
u = np.linspace(-6, 6, 1601)[1:-1]
du = u[1] - u[0]
E0 = eigh_tridiagonal(2 / du**2 + u**4, -np.ones(u.size - 1) / du**2,
                     select="i", select_range=(0, 0))[0][0]
large_slope = 1e7
q_along = k0 * np.sin(phi_test) * np.cos(phi_test)
b = np.sqrt(-lx * ly) * q_along * large_slope * k0**2 / 2
decay_formula = -0.5 * E0 * K_test**(1 / 3) * b**(2 / 3)
decay_matrix = frozen_growth(large_slope / k0, 1, 100)
# Lower derivatives leave a relative correction of order slope^(-1/3).
assert abs(decay_matrix / decay_formula - 1) < 0.05

strong = 70.0
assert max(frozen_growth(strong, d, 30) for d in (1, 2, 3)) < 0
disturbance = 1e-3 * (np.cos(ax) + np.cos(ay) + np.cos(ax - ay))
initial_norm = transverse_norm(fft.fft2(disturbance))
with_ridge = evolve(strong * np.cos(ax + ay) + disturbance,
                    lx, ly, 2.4, 0.003)
without_ridge = evolve(disturbance, lx, ly, 2.4, 0.003)
ratio_with = transverse_norm(with_ridge) / initial_norm
ratio_without = transverse_norm(without_ridge) / initial_norm
assert ratio_with < 0.3 and ratio_without > 1


# ---------- Rough model of argon milling of amorphous HfO2 ----------
ion_energy = 1000.0       # eV
theta = np.deg2rad(55.0)  # incidence from the mean surface normal
flux = 10.0               # ions/(nm^2 s), across the beam
Y0 = 1.0                  # atoms/ion at normal incidence
depth, width = 2.0, 1.0   # nm, centre and width of deposited energy
recoil = 2.0              # atom nm/ion, summed forward displacement
K = 0.5                   # nm^4/s
density = 9.7             # g/cm^3, near the crystalline value; amorphous films can be lighter
molar_mass = 210.49       # g/mol
volume = molar_mass / (density * constants.N_A * 3) * 1e21  # nm^3/atom
s, c = np.sin(theta), np.cos(theta)
A = (depth / width)**2
Y = Y0 * np.exp(A * s**2 / 2)
G = flux * volume * Y
Yp = A * s * c * Y
Ypp = Y * (A**2 * s**2 * c**2 + A * (c**2 - s**2))
lambda_x = -flux * volume * (c * Ypp - 2 * s * Yp)
lambda_y = -flux * volume * c * (c / s) * Yp
assert lambda_x * lambda_y < 0
phi = np.arctan(np.sqrt(-lambda_x / lambda_y))
erosion_nu = G * depth * np.array([
    s**2 - c**2 / 2 * (1 + A * s**2), -c**2 / 2])
recoil_nu = flux * volume * recoil * np.array([np.cos(2 * theta), c**2])
nu = erosion_nu + recoil_nu


def along(values, direction):
    return (values[0] * np.cos(direction)**2
            + values[1] * np.sin(direction)**2)


# Differentiate the tangential recoil current without using its expansion.
def recoil_current(px, py):
    normal = np.array([-px, -py, 1.0]) / np.sqrt(1 + px**2 + py**2)
    beam = np.array([s, 0.0, -c])
    local_cosine = -beam @ normal
    tangent = beam + local_cosine * normal
    return flux * recoil * local_cosine * tangent


step = 1e-5
recoil_numeric = -volume * np.array([
    (recoil_current(step, 0)[0] - recoil_current(-step, 0)[0]) / (2 * step),
    (recoil_current(0, step)[1] - recoil_current(0, -step)[1]) / (2 * step)])
assert np.allclose(recoil_numeric, recoil_nu, rtol=1e-7, atol=1e-10)

# Nonlocal erosion integral on a ridge. The coordinate along the crest
# integrates out because the deposited-energy cloud is spherical.
nodes, weights = np.polynomial.hermite.hermgauss(20)
weights = weights / np.sqrt(np.pi)


def make_erosion(direction, wave_number, points):
    modes = np.arange(points // 2 + 1)
    q = wave_number * modes
    offsets = (-depth * s * np.cos(direction)
               + np.sqrt(2) * width * nodes)
    phase = np.exp(1j * offsets[:, None] * q)
    prefactor = flux * volume * Y0 * np.exp(A / 2)

    def rate(h_hat):
        h = fft.irfft(h_hat * points, n=points)
        slope = fft.irfft(1j * q * h_hat * points, n=points)
        shifted = fft.irfft(phase * h_hat * points, n=points, axis=1)
        shifted_slope = fft.irfft(phase * (1j * q * h_hat) * points,
                                  n=points, axis=1)
        kernel = ((c + s * np.cos(direction) * shifted_slope)
                  * np.exp(-(shifted - h - depth * c)**2 / (2 * width**2)))
        speed = prefactor * (weights @ kernel)
        return fft.rfft(-np.sqrt(1 + slope**2) * speed) / points

    return rate, q


def integral_coefficients(direction):
    k_small, slope = 0.01, 0.01
    rate, q = make_erosion(direction, k_small, 32)
    h_hat = np.zeros(q.size, complex)
    flat = rate(h_hat)[0].real
    amplitude = slope / k_small
    h_hat[1] = amplitude / 2
    response = rate(h_hat)
    lam = 4 * (response[0].real - flat) / slope**2
    curvature = -(response[1] / h_hat[1]).real / k_small**2
    return lam, curvature


lambdas = np.array([lambda_x, lambda_y])
for direction in (0.0, phi, np.pi / 2):
    numeric_lambda, numeric_nu = integral_coefficients(direction)
    # Finite wave number and finite slope cause small truncation errors.
    assert abs(numeric_lambda - along(lambdas, direction)) < 0.01 * max(abs(lambdas))
    assert abs(numeric_nu - along(erosion_nu, direction)) < 0.01 * max(abs(erosion_nu))
phi_integral = brentq(lambda z: integral_coefficients(z)[0],
                      np.deg2rad(20), np.deg2rad(80))
assert abs(np.rad2deg(phi_integral - phi)) < 0.3

# Exact local erosion speed on a plane tilted in the ridge direction.
def planar_speed(slope):
    projected = mp.mpf(c) + slope * mp.mpf(s * np.cos(phi))
    cosine_squared = projected**2 / (1 + slope**2)
    return (-flux * volume * projected * Y0
            * mp.exp(mp.mpf(A) / 2 * (1 - cosine_squared)))


taylor = mp.taylor(planar_speed, 0, 3)
assert abs(taylor[2]) < 1e-6 * abs(lambda_x)
cubic = float(taylor[3])

nu_c = (nu[0] * lambda_y - nu[1] * lambda_x) / (lambda_y - lambda_x)
assert nu_c < 0
k_best = np.sqrt(-nu_c / (2 * K))
growth = nu_c**2 / (4 * K)
search = minimize_scalar(
    lambda k: (nu[0] * (k * np.cos(phi))**2
               + nu[1] * (k * np.sin(phi))**2 + K * k**4),
    bounds=(0, 2 * k_best), method="bounded", options={"xatol": 1e-10})
assert abs(search.x / k_best - 1) < 1e-4
assert abs(-search.fun / growth - 1) < 1e-7
growth_y = nu[1]**2 / (4 * K) if nu[1] < 0 else 0.0
growth_x = nu[0]**2 / (4 * K) if nu[0] < 0 else 0.0
assert growth < max(growth_x, growth_y)


def full_ridge(direction, wave_number, points=32, dt=1.0):
    rate, q = make_erosion(direction, wave_number, points)
    retained = np.arange(q.size) <= points // 3
    stiff = -along(recoil_nu, direction) * q**2 - K * q**4
    half = np.exp(stiff * dt / 2)
    full = half**2

    def force(v):
        out = rate(v) * retained
        out[0] = 0
        return out

    tiny = np.zeros(q.size, complex)
    tiny[1] = 1e-5 / (2 * wave_number)
    own_rate = (rate(tiny)[1] / tiny[1]).real + stiff[1]
    v = np.zeros(q.size, complex)
    v[1] = 0.01 / (2 * wave_number)
    initial = abs(v[1])
    for number in range(1, round(6000 / dt) + 1):
        r1 = force(v)
        r2 = force(half * (v + dt * r1 / 2))
        r3 = force(half * v + dt * r2 / 2)
        r4 = force(full * v + dt * half * r3)
        v = full * v + dt / 6 * (full * r1 + 2 * half * (r2 + r3) + r4)
        ratio = abs(v[1]) / (initial * np.exp(own_rate * number * dt))
        slope = np.max(abs(fft.irfft(1j * q * v * points, n=points)))
        assert np.isfinite(slope)
        if abs(ratio - 1) > 0.1 or slope > 0.6:
            break
    h = fft.irfft(v * points, n=points)
    return own_rate, slope, np.ptp(h), ratio, number * dt


full_result = full_ridge(phi, k_best)
fine_result = full_ridge(phi, k_best, points=48, dt=0.5)
slope_shift = abs(fine_result[1] - full_result[1])
assert slope_shift < 0.05 * fine_result[1]
assert nu[1] < 0
y_result = full_ridge(np.pi / 2, np.sqrt(-nu[1] / (2 * K)))

recoil_limit = -along(erosion_nu, phi) / (
    flux * volume * along(np.array([np.cos(2 * theta), c**2]), phi))
misalignment = abs((lambda_y - lambda_x) * np.sin(2 * phi)) * np.pi / 180
shadow_slope = (c / s) / np.cos(phi)
efold = 1 / growth
erosion_speed = G * c
beam_power = flux * 1e18 * ion_energy * constants.e
surface_temperature = (293.0**4 + beam_power * c
                       / constants.Stefan_Boltzmann)**0.25


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Dimensionless tests")
show("Test nu_x", nux)
show("Test nu_y", nuy)
show("Test lambda_x", lx)
show("Test lambda_y", ly)
show("Test K", K_test)
show("Test wave number", k0)
show("Test duration", duration)
show("Initial ridge amplitude", 2.0)
show("Exponential-law amplitude", linear_amplitude)
show("Cancelled-ridge amplitude", cancelled_amplitude)
show("Equal-sign control amplitude", control_amplitude)
show("Disturbance ratio with strong ridge", ratio_with)
show("Disturbance ratio without ridge", ratio_without)
show("Quartic level E0", E0)
show("Frozen decay, matrix / formula", decay_matrix / decay_formula)
print("Rough HfO2 milling example")
show("Ion energy", ion_energy, "eV")
show("Incidence angle", np.rad2deg(theta), "deg")
show("Ion flux", flux, "nm^-2 s^-1")
show("Normal yield", Y0, "atoms/ion")
show("Energy depth", depth, "nm")
show("Energy width", width, "nm")
show("Recoil displacement", recoil, "atom nm/ion")
show("Smoothing K", K, "nm^4/s")
show("Mass density", density, "g/cm^3")
show("Atomic volume", volume, "nm^3")
show("Yield at incidence angle", Y, "atoms/ion")
show("lambda_x", lambda_x, "nm/s")
show("lambda_y", lambda_y, "nm/s")
show("nu_x including recoil", nu[0], "nm^2/s")
show("nu_y including recoil", nu[1], "nm^2/s")
show("Cancellation angle", np.rad2deg(phi), "deg")
show("Long-wave angle from erosion integral", np.rad2deg(phi_integral), "deg")
show("nu_c", nu_c, "nm^2/s")
show("Fastest cancelled wavelength", 2 * np.pi / k_best, "nm")
show("Cancelled growth rate", growth, "s^-1")
show("Best x-ridge growth rate", growth_x, "s^-1")
show("Best y-ridge growth rate", growth_y, "s^-1")
show("Cancelled e-fold time", efold, "s")
show("Fluence per e-fold, across the beam", flux * efold * 1e14, "ions/cm^2")
show("Depth eroded per e-fold", erosion_speed * efold, "nm")
print("Limits with linear recoil and smoothing (stop: 10% departure or maximum slope 0.6)")
show("Full-integral growth rate", fine_result[0], "s^-1")
show("Cancelled stop slope", fine_result[1])
show("Cancelled stop height", fine_result[2], "nm peak-to-valley")
show("Cancelled amplitude / exponential", fine_result[3])
show("Mesh and time-step slope shift", slope_shift)
show("Uncancelled y-ridge stop slope", y_result[1])
show("Uncancelled amplitude / exponential", y_result[3])
show("Cubic slope coefficient", cubic, "nm/s")
show("Recoil limit for growth", recoil_limit, "atom nm/ion")
show("Residual lambda per degree", misalignment, "nm/s")
show("Shadowing slope estimate", shadow_slope)
show("Uncooled surface estimate", surface_temperature, "K")
print("finished without a failed check")
```

Output:

```
Dimensionless tests
Test nu_x: -1
Test nu_y: -0.8
Test lambda_x: 2
Test lambda_y: -1
Test K: 1
Test wave number: 0.7
Test duration: 12
Initial ridge amplitude: 2
Exponential-law amplitude: 18.319
Cancelled-ridge amplitude: 18.319
Equal-sign control amplitude: 1.964
Disturbance ratio with strong ridge: 0.024865
Disturbance ratio without ridge: 1.4666
Quartic level E0: 1.0604
Frozen decay, matrix / formula: 0.99542
Rough HfO2 milling example
Ion energy: 1000 eV
Incidence angle: 55 deg
Ion flux: 10 nm^-2 s^-1
Normal yield: 1 atoms/ion
Energy depth: 2 nm
Energy width: 1 nm
Recoil displacement: 2 atom nm/ion
Smoothing K: 0.5 nm^4/s
Mass density: 9.7 g/cm^3
Atomic volume: 0.012011 nm^3
Yield at incidence angle: 3.8268 atoms/ion
lambda_x: 0.84472 nm/s
lambda_y: -0.34694 nm/s
nu_x including recoil: -0.022405 nm^2/s
nu_y including recoil: -0.072186 nm^2/s
Cancellation angle: 57.345 deg
Long-wave angle from erosion integral: 57.346 deg
nu_c: -0.057693 nm^2/s
Fastest cancelled wavelength: 26.159 nm
Cancelled growth rate: 0.0016642 s^-1
Best x-ridge growth rate: 0.00025098 s^-1
Best y-ridge growth rate: 0.0026054 s^-1
Cancelled e-fold time: 600.88 s
Fluence per e-fold, across the beam: 6.0088e+17 ions/cm^2
Depth eroded per e-fold: 158.42 nm
Limits with linear recoil and smoothing (stop: 10% departure or maximum slope 0.6)
Full-integral growth rate: 0.001691 s^-1
Cancelled stop slope: 0.32605
Cancelled stop height: 2.1233 nm peak-to-valley
Cancelled amplitude / exponential: 0.89989
Mesh and time-step slope shift: 0.00027685
Uncancelled y-ridge stop slope: 0.078964
Uncancelled amplitude / exponential: 0.89996
Cubic slope coefficient: -0.30883 nm/s
Recoil limit for growth: 5.5944 atom nm/ion
Residual lambda per degree: 0.018897 nm/s
Shadowing slope estimate: 1.2977
Uncooled surface estimate: 391.85 K
finished without a failed check
```
